# Conductance of a fully equilibrated single-band quantum wire, part 2

A long, clean wire, $0<x<L$, has one occupied band, $\varepsilon=p^2/2m$, and its electrons collide only with each other. We seek its conductance $G=ej/V$, where $j$ is the particle current, positive to the right. The temperature $T$ is in energy units, the chemical potential $\mu$ is measured from the band bottom, and $t=T/\mu$. Also $v=p/m$, $k(\varepsilon)=\sqrt{2m\varepsilon}$, $p_F=\sqrt{2m\mu}$, $v_F=p_F/m$, $z=\varepsilon-\mu$, $f_0=1/(e^{z/T}+1)$, $w=-\partial f_0/\partial\varepsilon$ and $\langle\phi,\psi\rangle=\int_{-\infty}^{\infty}dp\,w\,\phi\,\psi$. Subscripts $R$ and $L$ mark right and left movers.

**(A1)** Reflectionless leads at temperature $T$ have chemical potentials $\mu\pm eV/2$ (left, right), with $eV\ll T$. We work to first order in $V$.

**(A2)** Weak interactions enter through collisions alone, with no electric field inside. For $f=f_0+w\psi$,

$$v\,\partial_x\psi=-C\psi. \tag{1}$$

**(A3)** Collisions obey detailed balance and do not lower the entropy. Hence $\langle\psi,C\psi\rangle\ge0$, and this boosted function is stationary:

$$f=\frac{1}{e^{(\varepsilon-up-\mu)/T}+1} \tag{3}$$

**(A4)** Only number, energy and momentum are conserved. With $\gamma>0$ and $\psi_\perp$ the part of $\psi$ orthogonal to $1$, $z$ and $p$,

$$\langle\psi,C\psi\rangle\ge\gamma\,\langle\psi_\perp,\psi_\perp\rangle. \tag{4}$$

The theorem to be proved, for $L\to\infty$ at fixed $t$, is

$$G=\frac{2e^2}{h}\left[1-\frac{\pi^2}{12}\left(\frac{T}{\mu}\right)^2+O(t^3)\right]\qquad(t\to0). \tag{5}$$

At the ends of the wire,

$$\psi_R(0)=\tfrac12eV,\qquad\psi_L(L)=-\tfrac12eV, \tag{6}$$

$$\psi_R(L)=\tfrac12eV+g_R,\qquad\psi_L(0)=-\tfrac12eV+g_L. \tag{7}$$

The collisional changes of the outgoing particle and heat flows at the right end, in units of $2/h$, are

$$a=\int_0^\infty d\varepsilon\,w\,g_R,\qquad b=\int_0^\infty d\varepsilon\,w\,z\,g_R. \tag{8}$$

Already established: $j$ and the heat current $j_Q=j_E-\mu j$, with $j_E$ the energy current, do not depend on $x$. Lemma 3 states

$$a=-\frac{b}{2\mu}+O(eV\,t^3). \tag{15}$$

With $\|\phi\|^2=\int_0^\infty d\varepsilon\,w\,\phi^2$, the function $\chi=\psi-\tfrac12eV\,p/p_F$ obeys

$$\|\chi_R(L)\|^2+\|\chi_L(0)\|^2
=\|\chi_R(0)\|^2+\|\chi_L(L)\|^2-2\int_0^Ldx\,\langle\chi,C\chi\rangle. \tag{14}$$

Its incoming squared norms add up to at most $\frac{\pi^2}{6}(eV)^2t^2$. Finally, $\int_{-\infty}^{\infty}dz\,w\,z^2=\pi^2T^2/3$, and $k/p_F=1+z/2\mu+r$ with $|r|\le z^2/2\mu^2$.

**Lemma 4.** As $L\to\infty$, $j_Q=Q\,j$ with

$$Q=\frac{\int dp\,w\,v\,p\,z}{\int dp\,w\,v\,p}=\frac{Ts}{n}=\frac{\pi^2T^2}{6\mu}\,[1+O(t)], \tag{17}$$

where $n$ and $s$ are the equilibrium densities of electrons and entropy per unit length.

*Proof that a boosted cross-section exists.* In (14) the outgoing norms are not negative. The total dissipation is therefore bounded independently of the length:

$$\int_0^Ldx\,\langle\chi,C\chi\rangle\le\frac{\pi^2}{12}(eV)^2t^2.$$

A non-negative function cannot exceed its mean everywhere. So there is a cross-section $x_*$ where $\langle\chi,C\chi\rangle$ is at most this bound divided by $L$, and by (4)

$$\langle\chi_\perp,\chi_\perp\rangle\le\frac{\pi^2(eV)^2t^2}{12\,\gamma L}\qquad\text{at }x_*. \tag{18}$$

Since $\psi$ and $\chi$ differ by a multiple of $p$, they have the same orthogonal part. At $x_*$, therefore,

$$\psi=\alpha+\beta z+up+\chi_\perp. \tag{19}$$

The constants $\alpha$ and $\beta$ describe small changes of chemical potential and temperature, and $u$ is the drift velocity of the boosted Fermi function (3).

*Fluxes there.* We have $j=(2/h)\int dp\,w\,v\,\psi$, and $j_Q$ has an additional factor $z$. The terms $\alpha$ and $\beta z$ are even in $p$ while $v$ is odd, so they carry neither current. The term $up$ contributes to $j_Q$ exactly $Q$ times what it contributes to $j$, by the definition of $Q$. It cancels in the combination

$$\frac h2\,(j_Q-Qj)=\int dp\,w\,v\,(z-Q)\,\chi_\perp .$$

By the Cauchy–Schwarz inequality, the right side is at most $\left[\int dp\,w\,v^2(z-Q)^2\right]^{1/2}\langle\chi_\perp,\chi_\perp\rangle^{1/2}$. The bracket equals $2\int d\varepsilon\,w\,|v|(z-Q)^2=\tfrac{2\pi^2}{3}v_FT^2[1+O(t)]$. Together with (18),

$$\frac h2\,|j_Q-Qj|\le\frac{\pi^2}{\sqrt{18}}\,\frac{eV\,T^2}{\mu}\sqrt{\frac{v_F}{\gamma L}}\;[1+O(t)]. \tag{20}$$

This vanishes as $L\to\infty$. Both currents are the same at every cross-section, so the relation found at $x_*$ holds along the whole wire.

*The value of $Q$.* Since $wv=-\partial f_0/\partial p$, integration by parts gives

$$\frac2h\int dp\,w\,v\,p=\frac2h\int dp\,f_0=n,\qquad
\frac2h\int dp\,w\,v\,p\,z=\frac2h\int dp\,f_0\,(z+pv).$$

The entropy of one state is $-f_0\ln f_0-(1-f_0)\ln(1-f_0)=(z/T)f_0+\ln(1+e^{-z/T})$. The derivative of $T\ln(1+e^{-z/T})$ with respect to $p$ is $-vf_0$, so another integration by parts gives

$$Ts=\frac2h\int dp\left[zf_0+T\ln(1+e^{-z/T})\right]=\frac2h\int dp\,f_0\,(z+pv).$$

Thus $Q=Ts/n$: the moving electrons carry their entropy with them. For the leading value, turn the integrals in (17) into integrals over energy and insert $k/p_F=1+z/2\mu+r$:

$$Q=\frac{\int_0^\infty d\varepsilon\,w\,z\,(1+z/2\mu+r)}{\int_0^\infty d\varepsilon\,w\,(1+z/2\mu+r)}.$$

Because $w$ is even in $z$, $\int wz$ would vanish on the full line. The missing tail below the band bottom contributes at most $(\mu+T)e^{-\mu/T}$. The second term in the numerator is $\pi^2T^2/6\mu$, and the third is at most of order $T^3/\mu^2$. The denominator is $1+O(t^2)$. This gives (17). $\square$

The heat per electron is nonzero because the boost term $up$ is proportional to the momentum, whose size is larger above the Fermi energy than below it. The leading value comes from the linear term $z/2\mu$ in $k/p_F$ and does not need the curvature of the band.

### Proof of the theorem

At the right end, equations (6) to (8) give

$$\frac h2\,j=eV\int_0^\infty d\varepsilon\,w+a=eV+a+O(eV\,e^{-\mu/T}), \tag{21}$$

because $\int_0^\infty w\,d\varepsilon=f_0(\varepsilon=0)=1/(1+e^{-\mu/T})$. With an extra factor $z$,

$$\frac h2\,j_Q=eV\int_0^\infty d\varepsilon\,w\,z+b, \tag{22}$$

where the first term is again exponentially small. Lemma 4 now fixes the heat,

$$b=\frac h2\,j\,\frac{\pi^2T^2}{6\mu}\,[1+O(t)],$$

and Lemma 3 converts it into missing particles,

$$a=-\frac{b}{2\mu}+O(eV\,t^3)=-\frac h2\,j\,\frac{\pi^2}{12}\,t^2+O(eV\,t^3).$$

Insert this into (21) and collect the terms with $j$:

$$\frac h2\,j\left(1+\frac{\pi^2}{12}\,t^2\right)=eV\,[1+O(t^3)].$$

Since $G=ej/V$, dividing by the bracket and expanding to order $t^2$ gives (5). $\blacksquare$

### Remarks on the conditions

**If right movers were conserved.** The flow $\int w\,\psi_R\,d\varepsilon$ would then be the same at both ends, so $a=0$. Equation (21) gives $G=(2e^2/h)/(1+e^{-\mu/T})$. The quadratic correction therefore requires electrons to be turned back.

**If momentum were not conserved.** The term $up$ would be missing from (19). The remaining even terms carry no current, so $j$ would come from the orthogonal part alone, and the argument that led to (18) would force $j\to0$ as $L\to\infty$. Momentum conservation keeps the conductance of the long wire from vanishing.

**How long is long.** By (20), the error in $b$ relative to its leading value is at most of order $\sqrt{v_F/\gamma L}$. This is a bound and need not be the actual rate of approach. For real electrons $\gamma$ can be very small. Two colliding electrons of equal mass in one dimension conserve both $p_1+p_2$ and $p_1^2+p_2^2$, so they either keep or exchange their momenta. Relaxation needs at least three participants. A right mover that becomes a left mover in small steps must also pass the band bottom, where the fraction of empty states is about $e^{-\mu/T}$. This suggests an equilibration length that grows roughly as $e^{\mu/T}$. It is an estimate and not part of the theorem.

### Numerical solution of the kinetic equation

Equation (1) was also solved numerically between two leads, without using (5). The collisions relax $\psi$ towards its conserved part at a rate $\nu$, which satisfies (A3) and (A4). Three rates were used, in units of the rate at the Fermi level: $1$, $1+(z/\pi T)^2$ and $1+0.8\tanh(z/2T)$. The last one treats particles and holes unequally. The wire length was about $13\,100\,\ell$, where $\ell$ is $v_F$ divided by the rate at the Fermi level.

The quantity $(1-G/G_0)/t^2$, with $G_0=2e^2/h$, was computed at $t=0.02$, $0.03$ and $0.04$ and extrapolated to $t=0$. The three limits are 0.8222, 0.8223 and 0.8221, against $\pi^2/12=0.8225$. At $t=0.03$ the ratio of $a$ to $-b/2\mu$ is 1.002. At $t=0.1$ the heat per electron is $0.01686\,\mu$, in agreement with $Ts/n$ from direct integration. Also at $t=0.1$, $G/G_0$ is 0.9914 with the three conservation laws, 0.999955 if right movers are conserved too, and $1.5\times10^{-4}$ if momentum is not conserved.

These collisions can turn an electron round directly, without passing the band bottom. The solution therefore tests the long-wire limit and not the length that real electrons need to reach it.

### Worked example

Take a wire with the effective mass of GaAs, $0.067\,m_e$, with $\mu=2.00$ meV, at 4.0 K and a bias of 50 µV. The thermal energy is 0.3447 meV, so

$$t=\frac{0.3447}{2.00}=0.172,\qquad
\frac{\pi^2}{12}\,t^2=0.8225\times0.0297=0.0244.$$

The conductance falls from 77.48 µS to

$$G=77.48\ \text{µS}\times(1-0.0244)=75.6\ \text{µS},$$

which corresponds to an extra resistance of about 320 Ω.

The current is $75.6\ \text{µS}\times50\ \text{µV}=3.78$ nA. With 37.2 electrons per micrometre, the drift velocity is

$$u=\frac{j}{n}=\frac{3.78\times10^{-9}\ \text{A}}{1.602\times10^{-19}\ \text{C}\times3.72\times10^{7}\ \text{m}^{-1}}\approx630\ \text{m/s},$$

to be compared with a Fermi velocity of 102.5 km/s. Each electron carries a heat $Ts/n=0.106$ meV, so the heat current is $0.106\ \text{mV}\times3.78\ \text{nA}\approx0.40$ pW.

At this temperature the leading formula is only approximate. With a constant collision rate, the full kinetic solution gives a reduction of 2.87 % instead of 2.44 %. The largest single part of this difference is the next power of $t$. At small $t$ the long-wire reduction of this model follows $\tfrac{\pi^2}{12}t^2+3.1\,t^4$, and the second term is 0.27 % here. The thermal emptying of the band bottom lowers $G$ by 0.30 % without collisions, but in the long wire more than half of this is offset. The same missing tail makes the first term of (22) positive, which lowers $b$ and, by Lemma 3, returns about 0.18 % of the current. With $T/\mu$ and the collision rate held fixed, the reduction is 1.19 % at a length of $0.8\,\ell$, 2.57 % at $12.8\,\ell$ and 2.85 % at $205\,\ell$.

### Comparison with real wires

The mass, the chemical potential and the temperature are rough but plausible values for a single-mode GaAs wire tuned not far above the onset of its first band. The required length is probably out of reach. The scale $(\hbar v_F/T)\,e^{\mu/T}$ is $0.196\ \text{µm}\times e^{5.80}\approx65$ µm, with an unknown prefactor that depends on the collision strength and on $T/\mu$, so this number fixes no more than a rough scale. This is several times ten micrometres, which is taken here as a rough length for a clean single-mode wire.

The absence of disorder is the assumption that fails most visibly. For a backscattering free path of 10 µm, a rough value for very clean material, a wire of 65 µm would be 6.5 free paths long. Two incoherent scatterers with transmissions $\mathcal T_i$ and reflections $\mathcal R_i=1-\mathcal T_i$ transmit $\mathcal T_1\mathcal T_2/(1-\mathcal R_1\mathcal R_2)$, so the ratios $\mathcal R/\mathcal T$ add. If phase coherence is lost between scatterers, the transmission would be about $1/(1+6.5)=0.13$, and the conductance near 10 µS; interference, where it survives, would on average lower both further. That loss is far larger than the 2.4 % effect.

Interactions are not weak either. The Coulomb energy at the mean spacing is 2.1 times $\mu$ when screening by gates is ignored, so (A2) is not justified for these numbers, and the resulting change of the coefficient is not computed here. For a sound speed of 5 km/s, a phonon travelling along the wire that scatters an electron from one Fermi point to the other has an energy of about 0.39 meV; for the slower transverse waves the energy is lower. These energies are comparable to the thermal energy or below it, so such phonons are not frozen out. By comparison, the next subband, taken 10 meV higher, is empty to about one part in $10^{10}$ (this needs strong confinement; at a spacing of 3 meV its lowest state would be about 5 % occupied), and the departure from a parabolic band is of order 0.1 %.

The example therefore illustrates the ideal limit and does not predict a measurement. Raising $T/\mu$ shortens the estimated equilibration length, but it also weakens the expansion in $t$ and empties the band bottom. Lowering $T/\mu$ improves the expansion, but it makes the correction smaller and the required length exponentially larger. The remaining values are in the numerical output.

## Numbers as computed

```
TESTS
pi^2/12: 0.82247
(1-G/G0)/t^2 at t=0.02,0.03,0.04, constant rate: 0.8236, 0.8252, 0.8274
  extrapolated to t=0, constant rate: 0.82223
(1-G/G0)/t^2 at t=0.02,0.03,0.04, quadratic rate: 0.8237, 0.8252, 0.8275
  extrapolated to t=0, quadratic rate: 0.82229
(1-G/G0)/t^2 at t=0.02,0.03,0.04, lopsided rate: 0.8235, 0.8251, 0.8273
  extrapolated to t=0, lopsided rate: 0.82210
final length: 13107 ell
a/(-b/(2 mu)) at t=0.03: 1.0023
interior relative spread of psi/p at t=0.1: 1.4e-05
heat per electron, kinetic, t=0.1: 0.016863 mu
T s/n by quadrature, t=0.1: 0.016865 mu
G/G0, right movers conserved, t=0.1: 0.999955
G/G0, momentum conserved, t=0.1: 0.991383
G/G0, momentum not conserved, t=0.1: 1.52e-04
EXAMPLE (rough GaAs-like parameters)
effective mass: 0.067 m_e
chemical potential: 2.00 meV
temperature: 4.0 K
thermal energy: 0.3447 meV
T/mu: 0.1723
Fermi wave number: 0.0593 1/nm
Fermi velocity: 102.5 km/s
electron density: 37.21 1/um
G0 = 2e^2/h: 77.481 uS
relative reduction, leading formula: 2.443 %
G, leading formula: 75.588 uS
extra resistance: 323.2 ohm
bias: 50 uV
current: 3.7794 nA
drift velocity: 633.9 m/s
heat per electron T s/n: 0.1060 meV
heat current: 400.53 fW
reduction, full kinetic model: 2.868 %
  same at length 0.8 ell: 1.190 %
  same at length 12.8 ell: 2.566 %
  same at length 204.8 ell: 2.847 %
NEGLECTED EFFECTS (rough inputs)
empty states at band bottom: 0.301 %
next subband (10 meV higher) occupation: 8.3e-11
nonparabolicity mu/gap (gap 1.5 eV): 0.13 %
Coulomb energy at mean spacing / mu: 2.08
bias energy / thermal energy: 0.145
thermal length hbar v_F/T: 0.196 um
rough equilibration length scale: 65 um
that length / 10 um disorder free path: 6.5
2k_F phonon energy (sound 5 km/s): 0.390 meV
```
